# Bending rigidity from nanotube energies: window, chirality and reference error: verification in Python

```python
"""Bending rigidity D of a honeycomb monolayer from relaxed nanotubes.

Result under test: energy per flat area, relative to the flat sheet,
    u = D/(2 R^2) + (B0 + B6 cos 6 theta)/R^4 + ...
R = nominal radius (chiral vector length / 2 pi), theta = chiral angle from
the zigzag-tube direction. For the force field below
    D = k_p b^2/(12 sqrt 3) + sqrt(3) K/2.
b bond length, k_r bond stretching, k_a angle (cosine) stiffness, k_p stiffness
against pyramidal height, K stiffness against misaligned neighbouring normals.
Lengths in nm, energies in eV. The flat sheet has zero energy.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import least_squares
from scipy.special import ellipe, zeta

b, k_r, k_a, k_p, K = 0.142, 4500.0, 8.0, 400.0, 1.3
a = math.sqrt(3) * b
a1 = np.array([1.5 * b, a / 2])
a2 = np.array([1.5 * b, -a / 2])
tau = np.array([b, 0.0])
area = 1.5 * math.sqrt(3) * b**2          # flat area of the two-atom cell
D_normals = math.sqrt(3) * K / 2
D_pyramid = k_p * b**2 / (12 * math.sqrt(3))
D_formula = D_normals + D_pyramid


def residuals(pos, p0=0):
    """Energy of one cell is half the sum of squares of this vector.
    pos(s, p, q) is the position of sublattice s (0 or 1) in cell (p, q)."""
    cells = ((0, 0), (0, -1), (-1, 0))
    around = ((1, 0), (0, 0), (0, 1))
    atom_a = np.array(pos(0, p0, 0))
    nb_a = np.array([pos(1, p0 + p, q) for p, q in cells])
    nb_b = np.array([[pos(0, p0 + p + i, q + j) for i, j in around]
                     for p, q in cells])
    tri = np.concatenate([nb_a[None], nb_b])
    normal = np.cross(tri[:, 1] - tri[:, 0], tri[:, 2] - tri[:, 0])
    normal /= np.sqrt((normal**2).sum(axis=1))[:, None]
    bonds_a, bonds_b = nb_a - atom_a, nb_b[0] - nb_a[0]
    len_a = np.sqrt((bonds_a**2).sum(axis=1))
    len_b = np.sqrt((bonds_b**2).sum(axis=1))
    unit_a, unit_b = bonds_a / len_a[:, None], bonds_b / len_b[:, None]
    turn = [1, 2, 0]
    cos_a = (unit_a * unit_a[turn]).sum(axis=1)
    cos_b = (unit_b * unit_b[turn]).sum(axis=1)
    heights = np.array([normal[0] @ bonds_a.mean(axis=0),
                        normal[1] @ bonds_b.mean(axis=0)])
    misfit = np.cross(normal[0][None], normal[1:]).ravel()
    return np.concatenate([math.sqrt(k_r) * (len_a - b),
                           math.sqrt(k_a) * (cos_a + 0.5),
                           math.sqrt(k_a) * (cos_b + 0.5),
                           math.sqrt(k_p) * heights,
                           math.sqrt(K) * misfit])


def tube(n, m):
    """Relax a tube by its helical symmetry: two atoms, six variables."""
    chiral = n * a1 + m * a2
    length = math.hypot(*chiral)
    R = length / (2 * math.pi)
    along = chiral / length
    axis = np.array([-along[1], along[0]])
    x1, x2, xt = (float(v @ along) for v in (a1, a2, tau))
    z1, z2, zt = (float(v @ axis) for v in (a1, a2, tau))

    def res(v):
        rad_a, rad_b, stretch, twist, shift_x, shift_z = (float(t) for t in v)

        def pos(s, p, q):
            z = p * z1 + q * z2 + s * zt
            x = p * x1 + q * x2 + s * (xt + b * shift_x) + twist * z
            r = R * (1 + (rad_b if s else rad_a))
            return (r * math.cos(x / R), r * math.sin(x / R),
                    z * (1 + stretch) + s * b * shift_z)
        return residuals(pos)

    start = np.zeros(6)
    sol = least_squares(res, start, jac='3-point', ftol=1e-15,
                        xtol=1e-13, gtol=1e-12)
    assert sol.optimality < 1e-5
    assert abs(sol.x[0] - sol.x[1]) < 1e-5     # both sublattices at one radius
    rigid = 0.5 * np.sum(res(start)**2) / area
    strain = np.max(np.abs(sol.fun[:3])) / math.sqrt(k_r) / b
    theta = math.atan2(math.sqrt(3) * m, 2 * n + m)
    return dict(n=n, m=m, R=R, u=sol.cost / area, rigid=rigid, strain=strain,
                R_relaxed=R * (1 + 0.5 * (sol.x[0] + sol.x[1])), theta=theta)


families = {(1, 0): (5, 6, 8, 10, 12, 14, 16, 20, 26, 32, 40),
            (1, 1): (3, 4, 5, 6, 7, 8, 9, 12, 15, 18, 23),
            (2, 1): (2, 3, 4, 5, 6, 8, 10, 12, 15),
            (4, 1): (2, 3, 4, 5, 6, 7, 9)}
data = {f: [tube(f[0] * k, f[1] * k) for k in ks] for f, ks in families.items()}
tubes = [t for group in data.values() for t in group]

# In-plane stiffness of the flat sheet, to place the model's regime
pull = 1e-4


def flat_res(v):
    def pos(s, p, q):
        r = p * a1 + q * a2 + s * tau
        return (r[0] * (1 + pull) + s * b * v[1],
                r[1] * (1 + v[0]) + s * b * v[2], 0.0)
    return residuals(pos)


flat = least_squares(flat_res, np.zeros(3), jac='3-point', ftol=1e-15,
                     xtol=1e-13, gtol=1e-13)
young = 2 * flat.cost / area / pull**2

# Independent road to D: static ripples of the flat sheet in two directions
D_ripple = []
for direction, step in (((1.0, 0.0), 1.5 * b), ((0.0, 1.0), a / 2)):
    count, h0 = 200, 1e-4
    q_len = 2 * math.pi / (count * step)
    wave = q_len * np.array(direction)

    def ripple(s, p, q):
        r = p * a1 + q * a2 + s * tau
        return (r[0], r[1], h0 * math.cos(float(wave @ r)))
    mean = np.mean([0.5 * np.sum(residuals(ripple, p)**2) for p in range(count)])
    D_ripple.append(4 * mean / area / (q_len**4 * h0**2))
assert all(abs(d / D_formula - 1) < 3e-3 for d in D_ripple)

# Wide-tube limit for each chirality; rigid rolling; relaxed-radius convention
limit, quartic = {}, {}
for f, group in data.items():
    wide = [t for t in group if t['R'] > 0.5]
    x = np.array([1 / t['R']**2 for t in wide])
    c = np.polyfit(x, [2 * t['u'] * t['R']**2 for t in wide], 3)
    limit[f], quartic[f] = c[-1], c[-2] / 2
    c_rigid = np.polyfit(x, [2 * t['rigid'] * t['R']**2 for t in wide], 3)
    xr = np.array([1 / t['R_relaxed']**2 for t in wide])
    c_radius = np.polyfit(xr, [2 * t['u'] / y for t, y in zip(wide, xr)], 3)
    assert abs(limit[f] / D_formula - 1) < 2e-4
    assert abs(c_rigid[-1] / D_formula - 1) < 1e-3
    assert abs(c_radius[-1] / D_formula - 1) < 1e-3

# cos(6 theta) law: set by two directions, tested on the other two
B0 = (quartic[1, 0] + quartic[1, 1]) / 2
B6 = (quartic[1, 0] - quartic[1, 1]) / 2
B_pred = {f: B0 + B6 * math.cos(6 * data[f][0]['theta']) for f in families}
for f in ((2, 1), (4, 1)):
    assert abs(quartic[f] - B_pred[f]) < 0.1 * abs(B6) + 2e-3 * abs(B0)


def fit_D(group, powers, offset=0.0):
    """Unweighted least squares of u on powers of 1/R^2; returns D."""
    x = np.array([1 / t['R']**2 for t in group])
    u = np.array([t['u'] for t in group]) + offset
    coef = np.linalg.lstsq(np.stack([x**p for p in powers], axis=1), u,
                           rcond=None)[0]
    return 2 * coef[powers.index(1)]


scan = []
for R_min in (0.0, 0.3, 0.4, 0.5, 0.6, 0.8, 1.0):
    group = [t for t in tubes if t['R'] >= R_min]
    scan.append((R_min, len(group), fit_D(group, [1]), fit_D(group, [1, 2])))
chosen = next(s for s in scan if abs(s[2] / s[3] - 1) < 0.005)
R_min, D_final = chosen[0], chosen[3]
window = [t for t in tubes if t['R'] >= R_min]
assert abs(D_final / D_formula - 1) < 0.005
assert abs(scan[-1][2] - D_formula) < abs(scan[0][2] - D_formula)
family_D = {f: fit_D([t for t in g if t['R'] >= R_min], [1, 2])
            for f, g in data.items()}
assert max(abs(d / D_formula - 1) for d in family_D.values()) < 0.01

# Bias of the one-term fit, predicted from the quartic coefficients
far = [t for t in tubes if t['R'] >= 1.0]
xf = np.array([1 / t['R']**2 for t in far])
Bf = np.array([B0 + B6 * math.cos(6 * t['theta']) for t in far])
bias_pred = 2 * np.sum(Bf * xf**3) / np.sum(xf**2)
bias_real = scan[-1][2] - D_formula
assert abs(bias_pred - bias_real) < 0.1 * abs(bias_real) + 1e-6

# Sheet-reference error of 1 meV per atom (two atoms per cell)
delta = 2 * 1e-3 / area
D_shifted = fit_D(window, [1, 2], delta)
D_free = fit_D(window, [0, 1, 2], delta)
assert abs(D_free - D_formula) < abs(D_shifted - D_formula)

# Pi electrons at fixed hopping: tube minus sheet, zigzag tubes (n,0)
hop = 2.7
hbar_v = 1.5 * hop * b


def band_line(k):
    """Occupied-band energy per cell averaged along the tube axis."""
    w = abs(2 * math.cos(k / 2))
    return -2 * hop * (2 / math.pi) * (1 + w) * ellipe(min(1.0, 4 * w / (1 + w)**2))


cone = 2 * math.pi / 3
sheet = sum(quad(band_line, lo, hi, epsabs=1e-12, epsrel=1e-12, limit=200)[0]
            for lo, hi in ((0, cone), (cone, math.pi))) / math.pi


def pi_energy(n):
    return (np.mean([band_line(2 * math.pi * j / n) for j in range(n)]) - sheet) / area


for n, lattice_sum in ((300, zeta(3)), (301, -4 * zeta(3) / 9)):
    cone_formula = 4 * hbar_v * lattice_sum / (math.pi * (n * a)**3)
    assert abs(pi_energy(n) / cone_formula - 1) < 0.03

kT = const.k * 300 / const.e
print(f"bond length b = {b} nm; cell area = {area:.5f} nm^2")
print(f"k_r = {k_r:.0f} eV/nm^2, k_a = {k_a} eV, k_p = {k_p:.0f} eV/nm^2, K = {K} eV")
print(f"2D Young modulus = {young:.0f} eV/nm^2 = {young * const.e * 1e18:.0f} N/m")
print(f"D from normals = {D_normals:.4f} eV, from pyramids = {D_pyramid:.4f} eV")
print(f"D formula = {D_formula:.4f} eV")
print(f"D from ripples, q along bond / across bond = {D_ripple[0]:.4f} / {D_ripple[1]:.4f} eV")
print("tube: R (nm), u (eV/nm^2), 2R^2u relaxed (eV), 2R^2u rigid (eV)")
for t in tubes:
    if (t['n'], t['m']) in ((5, 0), (3, 3), (4, 2), (10, 0), (6, 6), (8, 4),
                            (20, 0), (12, 12), (16, 8), (40, 0), (23, 23)):
        print(f"({t['n']},{t['m']}): {t['R']:.4f}, {t['u']:.4f}, "
              f"{2 * t['R']**2 * t['u']:.4f}, {2 * t['R']**2 * t['rigid']:.4f}")
print("R_min (nm), tubes, one-term D (eV), two-term D (eV)")
for s in scan:
    print(f"{s[0]:.1f}, {s[1]}, {s[2]:.4f}, {s[3]:.4f}")
print(f"chosen R_min = {R_min:.1f} nm, tubes = {len(window)}")
print(f"extracted D = {D_final:.4f} eV = {D_final * const.e:.3e} J")
print(f"error against formula = {100 * (D_final / D_formula - 1):.3f} %")
print("direction: chiral angle (deg), window D (eV), wide-limit D (eV), B, B law (eV nm^2)")
for f in families:
    print(f"{f}: {math.degrees(data[f][0]['theta']):.2f}, {family_D[f]:.4f}, "
          f"{limit[f]:.5f}, {quartic[f]:.6f}, {B_pred[f]:.6f}")
print(f"B0 = {B0:.6f} eV nm^2, B6 = {B6:.6f} eV nm^2")
print(f"one-term bias, R >= 1 nm: predicted {1e3 * bias_pred:.3f}, found {1e3 * bias_real:.3f} meV")
ten = next(t for t in tubes if (t['n'], t['m']) == (10, 0))
print(f"(10,0) relaxed radius = {ten['R_relaxed']:.5f} nm, nominal {ten['R']:.5f} nm")
print(f"largest bond strain in window = {100 * max(t['strain'] for t in window):.3f} %")
print(f"1 meV/atom reference error: apparent D shift at R = 1 nm = {2 * delta:.4f} eV")
print(f"same error, fitted D without / with free constant = {D_shifted:.4f} / {D_free:.4f} eV")
print(f"pi hopping = {hop} eV, hbar v = {hbar_v:.4f} eV nm")
for n in (24, 25, 26):
    R_n = n * a / (2 * math.pi)
    part = pi_energy(n)
    print(f"pi term ({n},0): R = {R_n:.4f} nm, {1e3 * part:.3f} meV/nm^2, "
          f"{100 * part * 2 * R_n**2 / D_formula:.3f} % of bending energy")
print(f"kT/D at 300 K = {kT / D_formula:.4f}")
print("success")
```

Running it gives:

```
bond length b = 0.142 nm; cell area = 0.05239 nm^2
k_r = 4500 eV/nm^2, k_a = 8.0 eV, k_p = 400 eV/nm^2, K = 1.3 eV
2D Young modulus = 1883 eV/nm^2 = 302 N/m
D from normals = 1.1258 eV, from pyramids = 0.3881 eV
D formula = 1.5139 eV
D from ripples, q along bond / across bond = 1.5137 / 1.5134 eV
tube: R (nm), u (eV/nm^2), 2R^2u relaxed (eV), 2R^2u rigid (eV)
(5,0): 0.1957, 19.1157, 1.4645, 1.5803
(10,0): 0.3914, 4.8894, 1.4984, 1.5297
(20,0): 0.7829, 1.2317, 1.5098, 1.5178
(40,0): 1.5658, 0.3085, 1.5129, 1.5149
(3,3): 0.2034, 17.3916, 1.4390, 1.4859
(6,6): 0.4068, 4.5072, 1.4917, 1.5061
(12,12): 0.8136, 1.1391, 1.5081, 1.5119
(23,23): 1.5594, 0.3110, 1.5123, 1.5133
(4,2): 0.2071, 16.8937, 1.4496, 1.5124
(8,4): 0.4143, 4.3548, 1.4947, 1.5127
(16,8): 0.8285, 1.0990, 1.5089, 1.5135
R_min (nm), tubes, one-term D (eV), two-term D (eV)
0.0, 38, 1.4636, 1.5058
0.3, 33, 1.4918, 1.5117
0.4, 28, 1.4998, 1.5156
0.5, 24, 1.5049, 1.5141
0.6, 20, 1.5074, 1.5143
0.8, 15, 1.5101, 1.5145
1.0, 12, 1.5113, 1.5139
chosen R_min = 0.6 nm, tubes = 20
extracted D = 1.5143 eV = 2.426e-19 J
error against formula = 0.025 %
direction: chiral angle (deg), window D (eV), wide-limit D (eV), B, B law (eV nm^2)
(1, 0): 0.00, 1.5138, 1.51389, -0.001272, -0.001272
(1, 1): 30.00, 1.5138, 1.51389, -0.001944, -0.001944
(2, 1): 19.11, 1.5138, 1.51389, -0.001748, -0.001748
(4, 1): 10.89, 1.5138, 1.51389, -0.001468, -0.001468
B0 = -0.001608 eV nm^2, B6 = 0.000336 eV nm^2
one-term bias, R >= 1 nm: predicted -2.565, found -2.543 meV
(10,0) relaxed radius = 0.39494 nm, nominal 0.39144 nm
largest bond strain in window = 0.057 %
1 meV/atom reference error: apparent D shift at R = 1 nm = 0.0764 eV
same error, fitted D without / with free constant = 1.6345 / 1.5155 eV
pi hopping = 2.7 eV, hbar v = 0.5751 eV nm
pi term (24,0): R = 0.9395 nm, 4.251 meV/nm^2, 0.496 % of bending energy
pi term (25,0): R = 0.9786 nm, -1.891 meV/nm^2, -0.239 % of bending energy
pi term (26,0): R = 1.0178 nm, -1.299 meV/nm^2, -0.178 % of bending energy
kT/D at 300 K = 0.0171
success
```
